# Silylene's divalent-state stabilisation energy from four formation enthalpies

## Problem

Silane, $\mathrm{SiH_4}$, is a gas from which silicon films are deposited. Removing one hydrogen atom gives the silyl radical, $\mathrm{SiH_3}$; removing a second gives silylene, $\mathrm{SiH_2}$, in which silicon forms two bonds instead of four. The standard formation enthalpies at 298 K, with every species an ideal gas, are:

- silane: 34 kJ/mol
- silyl: 200 kJ/mol
- silylene, in its singlet ground state: 273 kJ/mol
- hydrogen atom: 218 kJ/mol

The divalent-state stabilisation energy (DSSE) of silylene is the enthalpy needed to break the first Si–H bond of silane minus the enthalpy needed to break the second.

(a) Find the two bond dissociation enthalpies.

(b) Find the DSSE. Which of the four data does it not depend on?

(c) Find a reaction between silane, silyl and silylene alone whose enthalpy gives the DSSE directly.

(d) Silylene also has a triplet state, in which its two nonbonding electrons are unpaired. Its computed electronic energy lies 82.3 kJ/mol above that of the singlet, each state being taken at its own relaxed geometry. The same calculation, using electronic energies alone, gives 90.8 kJ/mol for the DSSE of the singlet. How much of the stabilisation is left if the second bond is broken to give the triplet?

## Hints

**Hint 1.** A formation enthalpy refers to making one mole of a species from its elements in their reference states, here solid silicon and hydrogen gas. Write each bond-breaking reaction with its products on the right. Its enthalpy is the sum over products minus the sum over reactants.

**Hint 2.** The second bond is broken in silyl, not in silane. Silyl is therefore a product of the first reaction and a reactant of the second. Follow its sign when you subtract.

**Hint 3.** Do the subtraction in symbols before putting in numbers. One of the four enthalpies drops out.

**Hint 4.** For part (c), subtracting two reaction enthalpies corresponds to adding the first reaction to the reverse of the second.

**Hint 5.** For part (d), ending in a higher state of the product raises the cost of the second bond by the height of that state. Ask what this does to a difference in which the second bond enters with a minus sign.

## Full solution

### (a) The two bonds

Write $H(X)$ for the formation enthalpy of species $X$. The first bond is broken in

$$\mathrm{SiH_4 \to SiH_3 + H}.$$

Why may formation enthalpies be used, although no elements appear in this reaction? Imagine taking silane apart into solid silicon and hydrogen gas, which changes the enthalpy by $-H(\mathrm{SiH_4})$, and then building silyl and a hydrogen atom from the same elements, which changes it by $H(\mathrm{SiH_3})+H(\mathrm{H})$. Enthalpy is a function of state, so this detour has the same total as the direct reaction. The amounts of the elements match because atoms are conserved, and their own enthalpies cancel. Hence

$$D_1 = H(\mathrm{SiH_3}) + H(\mathrm{H}) - H(\mathrm{SiH_4}) = 200 + 218 - 34 = 384\ \text{kJ/mol}.$$

The second bond is broken in

$$\mathrm{SiH_3 \to SiH_2 + H},$$

and the same reasoning gives

$$D_2 = H(\mathrm{SiH_2}) + H(\mathrm{H}) - H(\mathrm{SiH_3}) = 273 + 218 - 200 = 291\ \text{kJ/mol}.$$

Both are positive, so both steps absorb heat. Each refers to fragments that have relaxed to their own equilibrium shapes. $D_1$ and $D_2$ are therefore not the strengths of two bonds in a frozen molecule: they include whatever energy the remaining fragment gains by rearranging its nuclei and electrons after the hydrogen has left. The DSSE compares the two costs with this rearrangement included.

### (b) The stabilisation energy

The definition is

$$\mathrm{DSSE} = D_1 - D_2 .$$

The order matters. With this order, a positive value means that removing the second hydrogen atom costs less enthalpy than removing the first. Insert the two expressions from part (a):

$$\mathrm{DSSE} = \big[H(\mathrm{SiH_3}) + H(\mathrm{H}) - H(\mathrm{SiH_4})\big] - \big[H(\mathrm{SiH_2}) + H(\mathrm{H}) - H(\mathrm{SiH_3})\big].$$

Remove the brackets. The minus sign in front of the second one reverses all three of its terms:

$$\mathrm{DSSE} = H(\mathrm{SiH_3}) + H(\mathrm{H}) - H(\mathrm{SiH_4}) - H(\mathrm{SiH_2}) - H(\mathrm{H}) + H(\mathrm{SiH_3}).$$

The hydrogen-atom terms cancel, because each reaction releases one atom. The two silyl terms add:

$$\boxed{\mathrm{DSSE} = 2H(\mathrm{SiH_3}) - H(\mathrm{SiH_4}) - H(\mathrm{SiH_2})}$$

With the data,

$$\mathrm{DSSE} = 2(200) - 34 - 273 = 400 - 307 = 93\ \text{kJ/mol},$$

which is about 0.96 eV per molecule. Subtracting the bond enthalpies directly gives the same value, $384 - 291 = 93$ kJ/mol.

The datum that drops out is the hydrogen atom's 218 kJ/mol. It is needed for each bond separately but not for their difference. If it were raised by 10 kJ/mol, $D_1$ and $D_2$ would both rise by 10 kJ/mol and the DSSE would stay where it is.

The boxed formula has a simple reading. Going from silane to silyl raises the formation enthalpy by $200-34=166$ kJ/mol; going from silyl to silylene raises it by $273-200=73$ kJ/mol. The DSSE is the difference of these steps, $166-73=93$ kJ/mol. If the steps were equal, silyl would lie midway between its neighbours, at $(34+273)/2=153.5$ kJ/mol, and the DSSE would vanish. Silyl actually lies 46.5 kJ/mol above the midpoint, and the DSSE is twice that distance. Had silyl been below the midpoint, the DSSE would have been negative and the second bond would have been the stronger one.

### (c) One reaction that contains the whole answer

Add the first bond-breaking reaction to the reverse of the second:

$$\mathrm{SiH_4 + SiH_2 + H \to SiH_3 + H + SiH_3}.$$

The hydrogen atom stands on both sides and may be struck out:

$$\mathrm{SiH_4 + SiH_2 \to 2\,SiH_3}, \qquad \Delta H = D_1 - D_2 = +93\ \text{kJ/mol}.$$

Read backwards, this is the disproportionation of silyl,

$$\mathrm{2\,SiH_3 \to SiH_4 + SiH_2}, \qquad \Delta H = 34 + 273 - 2(200) = -93\ \text{kJ/mol}.$$

Two silyl radicals release 93 kJ/mol when one passes a hydrogen atom to the other. Each side has two silicon and six hydrogen atoms. Apart from an overall factor, this is the one balanced reaction among the three species. To see this, let $a$, $b$ and $c$ be the coefficients of silane, silyl and silylene, positive for products. Silicon balance requires $a+b+c=0$ and hydrogen balance requires $4a+3b+2c=0$. Subtracting twice the first equation from the second leaves $2a+b=0$, so $b=-2a$, and then $c=a$.

The sign of $\Delta H$ says which side has the lower enthalpy. It does not say how fast the reaction runs, or that it is the main fate of two silyl radicals that meet: they may also combine to form a Si–Si bond, a product that this balance leaves out.

### (d) Where the stabilisation comes from

Let $G$ be the height of triplet silylene above the singlet. Breaking the second bond to give the triplet costs

$$D_2^{\,T} = D_2 + G .$$

The stabilisation measured from the triplet is then

$$D_1 - D_2^{\,T} = D_1 - D_2 - G = \mathrm{DSSE} - G .$$

The given $G$ is a difference of electronic energies, without vibrational or thermal terms. For a consistent subtraction the DSSE must be of the same kind and come from the same calculation. That is the computed value given in the problem, 90.8 kJ/mol, and

$$\mathrm{DSSE}_{\rm el} - G = 90.8 - 82.3 \approx 9\ \text{kJ/mol}.$$

About nine tenths of the stabilisation, $82.3/90.8 = 0.91$, disappears when the two nonbonding electrons are kept unpaired. At this level of theory, then, the first and second bonds cost nearly the same as long as silylene is left in its triplet state. Most of the DSSE is the energy gained by going over to the singlet, including the change of shape that accompanies the pairing.

The shapes suggest why this gain is large. The computed H–Si–H angle is 93.5° in the singlet and 118.2° in the triplet. In a simple hybrid-orbital model, let each bond use a silicon orbital that points at its hydrogen atom and has a fraction $s$ of s character:

$$h_i = \sqrt{s}\,|\mathrm{s}\rangle + \sqrt{1-s}\,|\mathrm{p}_i\rangle, \qquad i = 1, 2 .$$

Two p orbitals whose axes enclose the angle $\theta$ have overlap $\cos\theta$, and an s orbital has no overlap with a p orbital on the same atom. Requiring $h_1$ and $h_2$ to be orthogonal gives

$$s + (1-s)\cos\theta = 0 \quad\Rightarrow\quad s(1-\cos\theta) = -\cos\theta \quad\Rightarrow\quad s = \frac{-\cos\theta}{1-\cos\theta}.$$

For the singlet, $\cos 93.5^\circ = -0.061$ and $s = 0.061/1.061 = 0.06$. The two bonds together use about 0.12 of the s orbital. The p orbital perpendicular to the molecular plane contains none of it, by symmetry. In this model the remaining 0.88 therefore belongs to the nonbonding orbital in the plane, which holds the electron pair.

For the triplet, $\cos 118.2^\circ = -0.473$ and $s = 0.473/1.473 = 0.32$. In the model, the in-plane nonbonding orbital keeps about 0.36 of the s orbital and holds one electron; the other electron is in the perpendicular p orbital.

A silicon s electron is more tightly bound than a p electron. It is therefore plausible that the singlet gains by placing two electrons in an orbital that, in this model, is mostly s. This remains a conjecture about the cause. The model assumes that the bonding orbitals point exactly at the hydrogen atoms, which real ones need not do. The actual s fractions can therefore differ considerably from these estimates, and the contrast between singlet and triplet can be much weaker. The model also gives no energies, and it leaves out the repulsion between the paired electrons, which works against the singlet.

### An independent check of the numbers

The formation enthalpies can be set aside and the reactions computed from the electronic structure of the molecules. Here the geometries and harmonic vibrations come from Hartree–Fock theory in the cc-pVDZ basis. The electronic energies come from coupled-cluster theory, CCSD(T), with the silicon core electrons left uncorrelated, the cc-pVTZ basis on silicon and cc-pVDZ on hydrogen. For the hydrogen atom, which has one electron, Hartree–Fock suffices. At 298 K this gives

- $D_1 = 367$ kJ/mol, which is 17 below the value from the data;
- $D_2 = 277$ kJ/mol, which is 14 below;
- DSSE = 90 kJ/mol, which is 3 below.

Each bond is too weak by 4 to 5 per cent of its own value, but the two errors have the same sign and similar size, so most of the error cancels in the difference. The source of these errors was not examined, for instance by enlarging the small basis. The calculation also omits correlation of the core electrons, relativity and anharmonic vibration. It supports the DSSE found in part (b) without replacing the data. The values are listed in the numerical output below.

### At the temperature of a deposition reactor

Silicon films are grown from silane at low pressure at roughly 900 K, whereas the data refer to 298 K. With the computed harmonic vibrations and ideal-gas rotation and translation, heating from 298 K to 900 K raises $D_1$ by 6.5 kJ/mol and $D_2$ by 5.6 kJ/mol. The DSSE rises by their difference, 0.9 kJ/mol, or about 1 per cent, and becomes 94 kJ/mol. The shift is small because the disproportionation reaction turns two polyatomic molecules into two others: the translational and rotational terms cancel, and a small vibrational difference remains. Pressure has no effect on the enthalpy of an ideal gas, which is a good description of a gas this hot and dilute.

What a reactor does break is the assumption that all species are free molecules. Silane can also react at the growing surface, where its fragments bind to silicon atoms. The DSSE, a property of gas-phase molecules, is not altered by this, but it does not give the energy of such a surface step, and the data used here cannot supply it.

## Variation 1: losing a hydrogen molecule instead of an atom

**Question.** Silane may also decompose by $\mathrm{SiH_4 \to SiH_2 + H_2}$. Compare its enthalpy with $D_1$. What would it be if the second Si–H bond were as strong as the first?

**Solution.** Hydrogen gas is an element in its reference state, so its formation enthalpy is zero and

$$\Delta H_{\rm elim} = 273 + 0 - 34 = 239\ \text{kJ/mol}.$$

The same result follows from breaking both Si–H bonds and joining the two atoms. The H–H bond enthalpy is $D_{\rm HH} = 2(218) = 436$ kJ/mol, so

$$\Delta H_{\rm elim} = D_1 + D_2 - D_{\rm HH} = 384 + 291 - 436 = 239\ \text{kJ/mol}.$$

This is less than $D_1$ by

$$D_1 - \Delta H_{\rm elim} = D_{\rm HH} - D_2 = 436 - 291 = 145\ \text{kJ/mol}.$$

If the second bond also cost $D_1$, elimination would need

$$2D_1 - D_{\rm HH} = 768 - 436 = 332\ \text{kJ/mol},$$

which is higher by the DSSE, $332 - 239 = 93$ kJ/mol. It would still be below $D_1$, by $384 - 332 = 52$ kJ/mol. The stabilisation of silylene therefore widens the advantage of elimination from 52 to 145 kJ/mol but does not create it. The rest comes from the H–H bond being stronger than the first Si–H bond.

With the computed harmonic vibrations, heating to 900 K raises the elimination enthalpy by 4.7 kJ/mol and $D_1$ by 6.5 kJ/mol, which leaves the order unchanged. These are reaction enthalpies. A comparison of rates also needs the energy barriers and the entropies of activation.

## Variation 2: how errors in the data reach the result

**Question.** Each formation enthalpy is rounded to the nearest 1 kJ/mol. What is the largest resulting error in the DSSE? What if each value may be wrong by 2 kJ/mol?

**Solution.** Let the errors in the enthalpies of silyl, silane and silylene be $\delta_3$, $\delta_4$ and $\delta_2$. The boxed formula is linear, so

$$\delta(\mathrm{DSSE}) = 2\delta_3 - \delta_4 - \delta_2 .$$

If no error exceeds $\delta$ in size, the worst case has $\delta_3 = +\delta$ and $\delta_4 = \delta_2 = -\delta$, or all three signs reversed. Then

$$|\delta(\mathrm{DSSE})|_{\max} = 2\delta + \delta + \delta = 4\delta .$$

Rounding allows $\delta = 0.5$ kJ/mol and a worst error of 2 kJ/mol, so the DSSE lies between 91 and 95 kJ/mol if the data are otherwise correct. With $\delta = 2$ kJ/mol the worst error is 8 kJ/mol, or 9 per cent of the DSSE, and the range is 85 to 101 kJ/mol.

Half of the worst error comes from silyl alone, because its enthalpy enters twice. A better value for silyl therefore improves the DSSE more than an equal improvement for silane or silylene. A better value for the hydrogen atom would not improve it at all.

If the three errors are independent and each has a standard deviation of 2 kJ/mol, their contributions add in squares:

$$\sigma = \sqrt{2^2 + 1^2 + 1^2}\times 2 = \sqrt{6}\times 2 \approx 5\ \text{kJ/mol}.$$

This is a typical spread, not a bound. An error of this size leaves the sign of the DSSE in no doubt, but a true value somewhat below 90 or close to 100 kJ/mol would not be surprising.

## Values computed for the example and the checks

```
FROM FORMATION ENTHALPIES, 298 K
formation enthalpy SiH4: 34 kJ/mol
formation enthalpy SiH3: 200 kJ/mol
formation enthalpy SiH2: 273 kJ/mol
formation enthalpy H: 218 kJ/mol
first bond D(H3Si-H): 384 kJ/mol
second bond D(H2Si-H): 291 kJ/mol
DSSE: 93 kJ/mol = 0.964 eV
balanced coefficients SiH4, SiH3, SiH2: [ 1 -2  1]
enthalpy of 2 SiH3 -> SiH4 + SiH2: -93 kJ/mol
DSSE change if H enthalpy is raised by 10: 0 kJ/mol
H-H bond enthalpy: 436 kJ/mol
SiH4 -> SiH2 + H2: 239 kJ/mol
same if both Si-H bonds cost D1: 332 kJ/mol
worst DSSE error, inputs rounded to 1: 2 kJ/mol
worst DSSE error, inputs off by 2: 8 kJ/mol
ELECTRONIC-STRUCTURE CHECK
SiH4 bond length: 1.486 angstrom
SiH2: bond 1.523 angstrom, H-Si-H angle 93.5 deg
SiH2 triplet: bond 1.482 angstrom, H-Si-H angle 118.2 deg
computed first bond, 298 K: 367.2 kJ/mol (minus data value: -16.8)
computed second bond, 298 K: 277.0 kJ/mol (minus data value: -14.0)
computed DSSE, 298 K: 90.1 kJ/mol (minus data value: -2.9)
computed H2 elimination, 298 K: 234.6 kJ/mol (minus data value: -4.4)
DSSE, electronic energies only: 90.8 kJ/mol
singlet-triplet gap of SiH2, electronic: 82.3 kJ/mol
DSSE measured from triplet SiH2: 8.6 kJ/mol
NEGLECTED: HEATING FROM 298 K TO 900 K
shift of first bond: +6.5 kJ/mol
shift of second bond: +5.6 kJ/mol
shift of DSSE: +0.9 kJ/mol
shift of H2 elimination: +4.7 kJ/mol
```
